# Gradient-elastic tensor at cubic sites and quadrupole splitting in biaxial films: test program

```python
"""
Result under test: at a nuclear site of symmetry O, Td or Oh the electric
field gradient (EFG) V responds to strain e, at zero macroscopic electric
field, through two constants,
  V_xx = S11*(e_xx - (e_yy + e_zz)/2),  V_yz = 2*S44*e_yz  (and cyclic),
so S12 = -S11/2.  For a biaxially strained film with unit normal n and
D = e_perp - e_par, the EFG along the magnetic field direction b is
  (001) film: S11*D for b=[001], 0 for b=[111]
  (111) film: 0 for b=[001], (4/3)*S44*D for b=[111]
and, to first order in the quadrupole coupling, adjacent NMR lines are
spaced by 3 e Q V_bb / (2 I (2I-1) h).
Q: nuclear quadrupole moment, I: spin, C11, C12, C44: elastic constants.
Voigt order is xx, yy, zz, yz, xz, xy with shear strain 2*e_yz etc.
"""
import itertools
import numpy as np
from scipy.constants import e as e_charge, h as h_planck

identity = np.eye(3)
axis001 = np.array([0.0, 0.0, 1.0])
axis111 = np.ones(3) / np.sqrt(3)
voigt_pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]

# ---------- cubic point groups as signed permutation matrices ----------
groups = {"T": [], "Th": [], "O": [], "Td": [], "Oh": []}
for perm in itertools.permutations(range(3)):
    parity = round(np.linalg.det(identity[list(perm)]))
    for signs in itertools.product([1, -1], repeat=3):
        R = np.diag(signs) @ identity[list(perm)]
        sign_product = int(np.prod(signs))
        groups["Oh"].append(R)
        if parity == 1:
            groups["Th"].append(R)
        if sign_product == 1:
            groups["Td"].append(R)
        if parity * sign_product == 1:
            groups["O"].append(R)
        if parity == 1 and sign_product == 1:
            groups["T"].append(R)


def count_constants(group):
    """Number of invariant linear maps from strain to traceless EFG."""
    total = 0.0
    for R in group:
        chi_strain = (np.trace(R)**2 + np.trace(R @ R)) / 2
        total += (chi_strain - 1) * chi_strain
    return total / len(group)


counts = {name: count_constants(g) for name, g in groups.items()}
for name, expected in [("T", 3), ("Th", 3), ("O", 2), ("Td", 2), ("Oh", 2)]:
    assert abs(counts[name] - expected) < 1e-12

# ---------- EFG of a charge cluster with non-affine displacements ----------
# Each charge sits at R p and is carried along by an anchor point at R w.
charge_site = np.array([0.3, 0.6, 1.7])
anchor_site = np.array([1.0, 0.2, 2.0])


def cluster_efg(group, strain):
    V = np.zeros((3, 3))
    for R in group:
        x = R @ charge_site + strain @ (R @ anchor_site)
        r2 = x @ x
        V += (3 * np.outer(x, x) - r2 * identity) / r2**2.5
    return V


def cluster_response(group, strain_direction, step=1e-4):
    return (cluster_efg(group, step * strain_direction)
            - cluster_efg(group, -step * strain_direction)) / (2 * step)


def cluster_S_matrix(group):
    S = np.zeros((6, 6))
    for col, (k, l) in enumerate(voigt_pairs):
        unit = np.zeros((3, 3))
        unit[k, l] += 0.5
        unit[l, k] += 0.5
        V = cluster_response(group, unit)
        S[:, col] = [V[i, j] for i, j in voigt_pairs]
    return S


def efg_from_strain(S11, S44, strain):
    """EFG from the reduced two-constant law."""
    V = 2 * S44 * strain.copy()
    for i in range(3):
        V[i, i] = S11 * (1.5 * strain[i, i] - 0.5 * np.trace(strain))
    return V


S_td = cluster_S_matrix(groups["Td"])
S_t = cluster_S_matrix(groups["T"])
scale = np.max(np.abs(S_td))
assert np.max(np.abs(cluster_efg(groups["Td"], np.zeros((3, 3))))) < 1e-12
reduced = np.zeros((6, 6))
reduced[:3, :3] = -S_td[0, 0] / 2
for i in range(3):
    reduced[i, i] = S_td[0, 0]
    reduced[i + 3, i + 3] = S_td[3, 3]
assert np.max(np.abs(S_td - reduced)) < 1e-5 * scale
# With T symmetry the two off-diagonal constants really differ.
assert abs(S_t[0, 1] - S_t[0, 2]) > 0.1 * abs(S_t[0, 0])
assert abs(S_t[0, 0] + S_t[0, 1] + S_t[0, 2]) < 1e-5 * abs(S_t[0, 0])


def biaxial_efg_along(S11, S44, D, n, b):
    g = np.sum(b**2 * n**2)
    return D * (1.5 * S11 * (g - 1 / 3) + 2 * S44 * ((b @ n)**2 - g))


oblique = np.array([0.2, 0.5, 1.0])
oblique /= np.linalg.norm(oblique)
for n in (axis001, axis111, oblique):
    trial = 0.7 * identity - 1.9 * np.outer(n, n)
    V = cluster_response(groups["Td"], trial)
    for b in (axis001, axis111, np.array([0.6, 0.0, 0.8])):
        formula = biaxial_efg_along(S_td[0, 0], S_td[3, 3], -1.9, n, b)
        assert abs(b @ V @ b - formula) < 1e-4 * scale

# ---------- quadrupole operator checked on a charge in a p orbital ----------
nodes, weights = np.polynomial.legendre.leggauss(8)
moments = np.zeros((3, 3, 3, 3))
n_phi = 16
for c, weight in zip(nodes, weights):
    for phi in 2 * np.pi * np.arange(n_phi) / n_phi:
        s = np.sqrt(1 - c * c)
        u = np.array([s * np.cos(phi), s * np.sin(phi), c])
        moments += (3 * weight / (2 * n_phi)
                    * np.einsum("a,b,i,j->abij", u, u, u, u))
L = np.zeros((3, 3, 3), dtype=complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[a, b, c] = -1j
    L[a, c, b] = 1j
stretched = np.array([1, 1j, 0]) / np.sqrt(2)
assert np.allclose(L[2] @ stretched, stretched)
z2_minus_r2 = 3 * moments[:, :, 2, 2] - np.einsum("abii->ab", moments)
Q_orbital = (stretched.conj() @ z2_minus_r2 @ stretched).real
V_test = np.array([[0.4, 0.3, -0.2], [0.3, -1.1, 0.5], [-0.2, 0.5, 0.7]])
direct = 0.5 * np.einsum("ij,abij->ab", V_test, moments)
operator = Q_orbital / 2 * np.einsum("ij,iab,jbc->ac", V_test, L, L)
assert np.allclose(direct, operator, atol=1e-12)


# ---------- NMR lines by diagonalization ----------
def spin_matrices(I):
    m = np.arange(I, -I - 1, -1)
    plus = np.diag(np.sqrt(I * (I + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)])


def nmr_lines(V, b, I, Q, larmor):
    """Successive level differences in Hz, from m=I downwards."""
    J = spin_matrices(I)
    H = -larmor * np.einsum("i,iab->ab", b, J)
    prefactor = e_charge * Q / (2 * I * (2 * I - 1) * h_planck)
    H = H + prefactor * np.einsum("ij,iab,jbc->ac", V, J, J)
    return np.diff(np.linalg.eigvalsh(H))


def spacing_formula(V_bb, I, Q):
    return 3 * e_charge * Q * V_bb / (2 * I * (2 * I - 1) * h_planck)


def spacing_from_lines(lines, I):
    return (lines[-1] - lines[0]) / (2 * I - 1)


# ---------- model parameters ----------
I_spin = 1.5
Q = 0.2e-28
S11, S44 = 2.0e22, 1.0e22
C11, C12, C44 = 120e9, 50e9, 60e9
e_par = 1.0e-3
larmor = 100e6


def stress(strain):
    sigma = 2 * C44 * strain.copy()
    for i in range(3):
        sigma[i, i] = (C11 - C12) * strain[i, i] + C12 * np.trace(strain)
    return sigma


def film_strain(n):
    """Solve for the strain with zero traction on the free surface."""
    in_plane = e_par * (identity - np.outer(n, n))
    extra = [(np.outer(a, n) + np.outer(n, a)) / 2 for a in identity]
    matrix = np.column_stack([stress(x) @ n for x in extra])
    a = np.linalg.solve(matrix, -stress(in_plane) @ n)
    return in_plane + sum(a[i] * extra[i] for i in range(3))


K = C11 + 2 * C12
D_formula = {"(001)": -K / C11 * e_par,
             "(111)": -3 * K / (K + 4 * C44) * e_par}
V_normal_formula = {"(001)": S11 * D_formula["(001)"],
                    "(111)": 4 / 3 * S44 * D_formula["(111)"]}
films = {"(001)": axis001, "(111)": axis111}
fields = {"[001]": axis001, "[111]": axis111}

print("Invariant constants for T, Th, O, Td, Oh:",
      *[round(counts[k]) for k in ("T", "Th", "O", "Td", "Oh")])
print(f"Td cluster: S12/S11 = {S_td[0, 1] / S_td[0, 0]:.4f}, "
      f"S13/S11 = {S_td[0, 2] / S_td[0, 0]:.4f}")
print(f"T cluster:  S12/S11 = {S_t[0, 1] / S_t[0, 0]:.4f}, "
      f"S13/S11 = {S_t[0, 2] / S_t[0, 0]:.4f}")
print(f"Spin I = {I_spin}, Q = {Q / 1e-28:.2f} barn")
print(f"S11 = {S11:.2e} V/m^2, S12 = {-S11 / 2:.2e} V/m^2, "
      f"S44 = {S44:.2e} V/m^2")
print(f"C11, C12, C44 = {C11 / 1e9:.0f}, {C12 / 1e9:.0f}, "
      f"{C44 / 1e9:.0f} GPa")
print(f"In-plane strain = {e_par:.2e}, Larmor frequency = "
      f"{larmor / 1e6:.0f} MHz")

film_efg = {}
for film, n in films.items():
    strain = film_strain(n)
    e_perp = n @ strain @ n
    D = e_perp - e_par
    assert abs(D - D_formula[film]) < 1e-12
    assert np.allclose(strain, e_par * identity + D * np.outer(n, n),
                       atol=1e-14)
    V = efg_from_strain(S11, S44, strain)
    film_efg[film] = V
    nu_axis = spacing_formula(V_normal_formula[film], I_spin, Q)
    print(f"{film} film: normal strain = {e_perp:.4e}, D = {D:.4e}")
    for field, b in fields.items():
        lines = nmr_lines(V, b, I_spin, Q, larmor)
        measured = spacing_from_lines(lines, I_spin)
        parallel = abs(b @ n) > 0.99
        expected = nu_axis if parallel else 0.0
        assert abs(measured - expected) < 1e-4
        V_bb = b @ V @ b if parallel else 0.0
        assert abs(b @ V @ b - V_bb) < 1e-9 * abs(V_normal_formula[film])
        print(f"  B along {field}: V_bb = {V_bb:.4e} V/m^2, "
              f"signed spacing = {expected / 1e3:.3f} kHz")
        if not parallel:
            residue = (lines[0] + lines[2]) / 2 - lines[1]
            second_order = 7 * nu_axis**2 / (12 * larmor)
            assert abs(residue / second_order - 1) < 1e-4
            # Satellites coincide even when Zeeman and quadrupole compete.
            low = nmr_lines(V, b, I_spin, Q, 0.7 * abs(nu_axis))
            assert abs(low[2] - low[0]) < 1e-6 * abs(nu_axis)
            print(f"    satellites above central line: {residue:.2f} Hz "
                  f"(second order: {second_order:.2f} Hz)")

# First-order spacing for an oblique field and two spins.
for I in (1.5, 2.5):
    for V in film_efg.values():
        b = np.array([0.6, 0.64, 0.48])
        predicted = spacing_formula(b @ V @ b, I, Q)
        found = spacing_from_lines(nmr_lines(V, b, I, Q, larmor), I)
        assert abs(found / predicted - 1) < 1e-3

# Sensitivity of the zero for the (001) film near the cube diagonal.
V = film_efg["(001)"]
theta = np.arccos(axis111[2]) - np.deg2rad(1.0)
tilted = np.array([np.sin(theta) / np.sqrt(2), np.sin(theta) / np.sqrt(2),
                   np.cos(theta)])
followed = (identity + film_strain(axis001)) @ axis111
followed /= np.linalg.norm(followed)
for label, b in [("B tilted 1 degree from [111] to normal", tilted),
                 ("B along strained lattice diagonal", followed)]:
    predicted = spacing_formula(b @ V @ b, I_spin, Q)
    found = spacing_from_lines(nmr_lines(V, b, I_spin, Q, larmor), I_spin)
    assert abs(found - predicted) < 1e-2 * abs(predicted)
    print(f"(001) film, {label}: signed spacing = {predicted:.1f} Hz")

angle = np.rad2deg(np.arccos(axis001 @ axis111))
print(f"Angle between [001] and [111] = {angle:.4f} degrees")
print(f"Isotropic response would need S44 = {0.75 * S11:.2e} V/m^2")
print("finished without a failed check")
```

Output:

```
Invariant constants for T, Th, O, Td, Oh: 3 3 2 2 2
Td cluster: S12/S11 = -0.5000, S13/S11 = -0.5000
T cluster:  S12/S11 = -0.2008, S13/S11 = -0.7992
Spin I = 1.5, Q = 0.20 barn
S11 = 2.00e+22 V/m^2, S12 = -1.00e+22 V/m^2, S44 = 1.00e+22 V/m^2
C11, C12, C44 = 120, 50, 60 GPa
In-plane strain = 1.00e-03, Larmor frequency = 100 MHz
(001) film: normal strain = -8.3333e-04, D = -1.8333e-03
  B along [001]: V_bb = -3.6667e+19 V/m^2, signed spacing = -88.660 kHz
  B along [111]: V_bb = 0.0000e+00 V/m^2, signed spacing = 0.000 kHz
    satellites above central line: 45.85 Hz (second order: 45.85 Hz)
(111) film: normal strain = -4.3478e-04, D = -1.4348e-03
  B along [001]: V_bb = 0.0000e+00 V/m^2, signed spacing = 0.000 kHz
    satellites above central line: 12.48 Hz (second order: 12.48 Hz)
  B along [111]: V_bb = -1.9130e+19 V/m^2, signed spacing = -46.257 kHz
(001) film, B tilted 1 degree from [111] to normal: signed spacing = -2201.4 Hz
(001) film, B along strained lattice diagonal: signed spacing = 108.3 Hz
Angle between [001] and [111] = 54.7356 degrees
Isotropic response would need S44 = 1.50e+22 V/m^2
finished without a failed check
```
